\section*{Aggregation with Constant Merging Rate and Steady Monomer Input, part 1}

(Sections cited here and not found follow in the second part.)

\section{Rate equations and the stationary distribution}

\subsection{The situation and the model}

Particles land at a steady rate on a surface where they can migrate. When two of them touch, they join. If the joined cluster can still migrate, it meets other clusters and joins them in turn. Deposition adds small clusters while coalescence removes clusters and makes larger ones. Two questions follow: how many clusters are present per unit area after a long time, and how are their sizes distributed?

The simplest model gives every pair of clusters the same chance of merging. Let $n_s(t)$ be the number of clusters per unit area that contain $s$ monomers, and let
\begin{equation}
N(t)=\sum_{s\ge1}n_s(t)
\label{eq:Ndef}
\end{equation}
be the density of all clusters, single monomers included. A monomer is the unit that is deposited; it may be one atom or one preformed cluster. The assumptions are these.

Monomers arrive at random positions at a constant rate $F$ per unit area and time, on a surface that is empty at $t=0$. Merging is irreversible, and clusters neither break up nor evaporate. The area covered by clusters is small, so that direct landing on a cluster can be neglected. The clusters are well mixed: the density of pairs is the product of the single densities, which is the mean-field assumption. Finally, one given cluster merges with clusters of size $j$ at the rate $Kn_j$, where $K$ depends neither on its own size nor on $j$. The constant $K$ has the dimension of area per time.

The counting of pairs fixes the numerical factors below. For $i\ne j$ there are $Kn_in_j$ mergers per unit area and time between sizes $i$ and $j$. For equal sizes the product $n_i\,n_i$ counts each pair twice, so there are $\tfrac12Kn_i^2$ mergers. Clusters of size $s$ are formed by all pairs with $i+j=s$. In a sum over ordered values of $i$ and $j$, each unequal pair appears twice and each equal pair once, so a common factor $\tfrac12$ gives the right rate in both cases:
\begin{equation}
\text{gain}=\frac K2\sum_{i+j=s}n_in_j .
\label{eq:gain}
\end{equation}
A merger with an unequal partner removes one cluster of size $s$, and a merger between two clusters of size $s$ removes two. Hence
\begin{equation}
\text{loss}=\sum_{j\ne s}Kn_sn_j+2\cdot\frac K2n_s^2=Kn_sN .
\label{eq:loss}
\end{equation}
With the input, which acts on $s=1$ alone, the rate equations are
\begin{equation}
\frac{dn_s}{dt}=\frac K2\sum_{i+j=s}n_in_j-KNn_s+F\delta_{s1}.
\label{eq:rate}
\end{equation}

\subsection{The density of all clusters}

Sum \eqref{eq:rate} over $s$. The restricted double sum becomes a free one, $\sum_s\sum_{i+j=s}n_in_j=N^2$, and the loss terms add up to $KN^2$. Therefore
\begin{equation}
\frac{dN}{dt}=\frac K2N^2-KN^2+F=F-\frac K2N^2 .
\label{eq:Neq}
\end{equation}
The last term has a direct meaning. There are $\tfrac12KN^2$ mergers per unit area and time, and each lowers the number of clusters by one.

The right-hand side of \eqref{eq:Neq} vanishes at
\begin{equation}
N_\infty=\sqrt{\frac{2F}{K}} .
\label{eq:Ninf}
\end{equation}
To find the approach to this value, write $N=N_\infty y$. Since $\tfrac12KN_\infty^2=F$, equation \eqref{eq:Neq} becomes
\begin{equation}
\frac{dy}{dt}=\frac{F}{N_\infty}(1-y^2)
=\sqrt{\frac{FK}{2}}\,(1-y^2).
\label{eq:y}
\end{equation}
Define the dimensionless time
\begin{equation}
\tau=t\sqrt{\frac{FK}{2}} .
\label{eq:tau}
\end{equation}
Then $dy/d\tau=1-y^2$ with $y(0)=0$. The function $\tanh\tau$ satisfies both conditions, because its derivative is $1-\tanh^2\tau$. Thus
\begin{equation}
N(t)=N_\infty\tanh\tau .
\label{eq:tanh}
\end{equation}

At early times $\tanh\tau\simeq\tau$ and $N\simeq N_\infty\tau=Ft$: almost every monomer is still alone. For $\tau\gg1$ the density is constant, although deposition continues. The square root in \eqref{eq:Ninf} comes from the two-body nature of the loss. Four times the input doubles the density, because twice as many clusters produce four times as many mergers. Faster merging lowers the density in the same proportion as slower input.

The whole population does not become stationary. A merger leaves the number of monomers unchanged, so the deposited amount is
\begin{equation}
M_1(t)=\sum_{s\ge1}s\,n_s=Ft ,
\label{eq:mass}
\end{equation}
which grows without limit. With $N$ constant, the mean size $M_1/N$ must grow too. What can become stationary is the density $n_s$ at a given $s$.

\subsection{A generating function for all sizes}

The sum over $i+j=s$ in \eqref{eq:rate} is a convolution. It becomes a product in terms of
\begin{equation}
g(z,t)=\sum_{s\ge1}n_s(t)z^s,\qquad g(1,t)=N(t).
\label{eq:g}
\end{equation}
Multiply \eqref{eq:rate} by $z^s$ and sum. Because $z^s=z^iz^j$ in the gain term,
\begin{equation}
\frac{\partial g}{\partial t}=\frac K2g^2-KNg+Fz .
\label{eq:geq}
\end{equation}
This equation still contains $N(t)$. The difference $h=N-g$ removes it. Subtracting \eqref{eq:geq} from \eqref{eq:Neq} gives
\begin{align}
\frac{\partial h}{\partial t}
&=F-\frac K2N^2-\frac K2g^2+KNg-Fz\nonumber\\
&=F(1-z)-\frac K2(N-g)^2
=F(1-z)-\frac K2h^2 .
\label{eq:heq}
\end{align}
For fixed $z$ between 0 and 1 this is equation \eqref{eq:Neq} with $F$ replaced by $F(1-z)$. The initial value is again zero. The replacement multiplies both $N_\infty$ and $\tau$ by $\sqrt{1-z}$, so
\begin{equation}
h(z,t)=N_\infty\sqrt{1-z}\,\tanh\!\left(\tau\sqrt{1-z}\right),
\qquad g=N-h .
\label{eq:h}
\end{equation}
Both sides are analytic for $|z|<1$, which extends the result from the real interval to the disc. At $z=0$ equation \eqref{eq:h} gives $h=N$ and $g=0$, as it must.

\subsection{The limit of long time at fixed size}

On a disc $|z|\le r$ with $r<1$, the number $1-z$ has a positive real part, and so has its principal square root. That real part has a positive minimum on the disc. As $\tau\to\infty$, the hyperbolic tangent in \eqref{eq:h} therefore tends to 1 uniformly there, and each Taylor coefficient of $g$ converges to the corresponding coefficient of
\begin{equation}
g_\infty(z)=N_\infty\left[1-\sqrt{1-z}\right].
\label{eq:ginf}
\end{equation}

Let $c_s$ be the coefficient of $z^s$ in $1-\sqrt{1-z}$. Its derivative is $\tfrac12(1-z)^{-1/2}$. The binomial series gives
\begin{equation}
(1-z)^{-1/2}=\sum_{m\ge0}
\frac{\tfrac12\cdot\tfrac32\cdots\tfrac{2m-1}{2}}{m!}\,z^m
=\sum_{m\ge0}\binom{2m}{m}\frac{z^m}{4^m},
\label{eq:binom}
\end{equation}
where the last form follows from $1\cdot3\cdots(2m-1)=(2m)!/(2^mm!)$. Comparing the coefficients of $z^{s-1}$ yields
\begin{equation}
s\,c_s=\frac12\,\frac{1}{4^{s-1}}\binom{2s-2}{s-1}.
\label{eq:cs1}
\end{equation}
The two neighbouring central binomial coefficients are related by
\begin{equation}
\binom{2s}{s}=\frac{2s(2s-1)}{s^2}\binom{2s-2}{s-1}
=\frac{2(2s-1)}{s}\binom{2s-2}{s-1}.
\label{eq:neigh}
\end{equation}
Inserting this into \eqref{eq:cs1} gives
\begin{equation}
c_s=\frac{2}{s\,4^s}\cdot\frac{s}{2(2s-1)}\binom{2s}{s}
=\frac{1}{(2s-1)4^s}\binom{2s}{s},
\label{eq:cs2}
\end{equation}
and the stationary densities are
\begin{equation}
n_s^\infty=\frac{N_\infty}{(2s-1)4^s}\binom{2s}{s}.
\label{eq:closed}
\end{equation}

The first values are $n_1^\infty=N_\infty/2$, $n_2^\infty=N_\infty/8$ and $n_3^\infty=N_\infty/16$. They can be checked against \eqref{eq:rate} directly. For $s=1$ the balance $F=KN_\infty n_1$ gives $n_1=F/(KN_\infty)=N_\infty/2$. For $s=2$ it reads $KN_\infty n_2=\tfrac12Kn_1^2$, hence $n_2=N_\infty/8$. Half of all clusters are thus single monomers, whatever the values of $F$ and $K$.

A simulation that merges individual clusters tests the counting of pairs without using the rate equations. It was run with an input for which \eqref{eq:Ninf} predicts 1000 clusters, and averaged from $\tau=10$ to $\tau=60$. It gave $N/N_\infty=0.999$, $n_1/N=0.500$ and $n_2/N=0.124$, against the predicted 1, 0.5 and 0.125.

\subsection{The power law}

For large $s$ use Stirling's series, $\ln m!=m\ln m-m+\tfrac12\ln(2\pi m)+1/(12m)+\dots$. In $\ln(2s)!-2\ln s!$ the leading terms give $2s\ln2-\tfrac12\ln(\pi s)$. The next ones give $1/(24s)-1/(6s)=-1/(8s)$. Therefore
\begin{equation}
\frac1{4^s}\binom{2s}{s}=\frac1{\sqrt{\pi s}}
\left[1-\frac1{8s}+O(s^{-2})\right].
\label{eq:stirling}
\end{equation}
Together with $1/(2s-1)=(1/2s)[1+1/(2s)+\dots]$ this yields
\begin{equation}
n_s^\infty=\frac{N_\infty}{2\sqrt\pi}\,s^{-3/2}
\left[1+\frac{3}{8s}+O(s^{-2})\right],
\qquad
\frac{N_\infty}{2\sqrt\pi}=\sqrt{\frac{F}{2\pi K}} .
\label{eq:power}
\end{equation}
The input and the merging constant set the height of the distribution but not its exponent. The power law is a large-size form: the first correction is about 4\% at $s=10$.

The power-law tail is too heavy for a finite mean size, since $\sum s\cdot s^{-3/2}$ diverges. This agrees with \eqref{eq:mass}: any fixed range of sizes holds a finite amount of material once it is stationary, while the deposit keeps growing, so after a long time most of the material lies beyond any fixed size.

\subsection{The exponent as a constant flow of material}

The same result follows from a balance of material, which shows why the exponent has this value. Consider all clusters with sizes up to some large $s$, and suppose their densities are stationary. The deposit brings $F$ monomers per unit area and time into this group. The same amount must leave it through mergers whose product is larger than $s$. A cluster of size $i\le s$ leaves when its partner has a size $j>s-i$, and it takes $i$ monomers with it. The balance is
\begin{equation}
F=K\sum_{i\le s}i\,n_i\sum_{j>s-i}n_j .
\label{eq:flux}
\end{equation}
When both partners belong to the group, each is counted once as the cluster $i$, so the material of both is included.

Try $n_s=As^{-p}$ with $1<p<2$, and replace the sums by integrals, which is justified for large $s$ because the integrals converge at both ends. The inner sum is $A(s-i)^{1-p}/(p-1)$. With $i=sx$,
\begin{equation}
F=\frac{KA^2}{p-1}\,s^{3-2p}\int_0^1x^{1-p}(1-x)^{1-p}\,dx .
\label{eq:flux2}
\end{equation}
The left side does not depend on $s$, which requires $p=3/2$. The integral is then $\int_0^1[x(1-x)]^{-1/2}dx=\pi$, as the substitution $x=\sin^2\phi$ shows, and
\begin{equation}
F=2\pi KA^2,\qquad A=\sqrt{\frac{F}{2\pi K}} .
\label{eq:A}
\end{equation}
This is the prefactor in \eqref{eq:power}. The distribution is the one that carries the deposited material through all large sizes at the same rate. If the merging rate scaled with a nonzero power of the sizes, the power of $s$ in \eqref{eq:flux2} would change, and with it the exponent, as long as the integrals still converge.

\section{Finite time and diffusing clusters}

\subsection{Symbols and results carried over}

Here $n_s$ is the density of clusters of $s$ monomers, $N$ the density of all clusters, $F$ the input and $K$ the merging constant. The first half gave $N=N_\infty\tanh\tau$ with $N_\infty=\sqrt{2F/K}$ and $\tau=t\sqrt{FK/2}$. It also gave the function $h=N-\sum_sn_sz^s$ in \eqref{eq:h}. At fixed $s$ and long time, $n_s$ tends to \eqref{eq:closed}, which becomes $N_\infty s^{-3/2}/(2\sqrt\pi)$ for large $s$. The remaining questions are how far this power law reaches at a given time, and when a constant $K$ describes clusters that diffuse on a surface.

\subsection{The distribution at finite time}

Put $x=\tau\sqrt{1-z}$, so that \eqref{eq:h} reads $h=(N_\infty/\tau)\,x\tanh x$. The product formula $\cosh x=\prod_{k\ge0}(1+x^2/a_k^2)$, with $a_k=(k+\tfrac12)\pi$, gives on taking the logarithmic derivative and multiplying by $x$
\begin{equation}
x\tanh x=\sum_{k\ge0}\frac{2x^2}{x^2+a_k^2}
=\sum_{k\ge0}\left[2-\frac{2a_k^2}{x^2+a_k^2}\right].
\label{eq:ML}
\end{equation}
The brackets must be kept together, since the two parts diverge when summed separately. The sum converges uniformly for $z$ in a small disc about zero, so its Taylor coefficients may be taken term by term. The constant 2 contributes nothing for $s\ge1$. In the other part,
\begin{equation}
\frac{1}{x^2+a_k^2}=\frac{1}{\tau^2+a_k^2-\tau^2z}
=\sum_{s\ge0}\frac{\tau^{2s}}{(\tau^2+a_k^2)^{s+1}}\,z^s .
\label{eq:geo}
\end{equation}
For $s\ge1$, $n_s$ is minus the coefficient of $z^s$ in $h$. The two minus signs cancel. Taking $\tau^{2s+2}$ out of the denominator leaves
\begin{equation}
n_s(t)=\frac{2N_\infty}{\tau^3}\sum_{k\ge0}a_k^2
\left(1+\frac{a_k^2}{\tau^2}\right)^{-(s+1)} .
\label{eq:nst}
\end{equation}

For large $s$ at fixed $\tau$ the term $k=0$ decays most slowly. It falls as $(1+1/s_c)^{-s}$ with
\begin{equation}
s_c=\frac{4\tau^2}{\pi^2}.
\label{eq:sc}
\end{equation}
For $\tau\gg1$ this is close to $\exp(-s/s_c)$ as long as $s\ll s_c^2$. The distribution therefore has an exponential cutoff, which advances as $t^2$.

With a constant merging rate, the total density reaches a plateau and the densities at fixed size tend to a stationary distribution with an $s^{-3/2}$ tail, which at finite time is cut off exponentially at a size that grows as $t^2$. It remains to find how far the power law reaches below this cutoff, and when a constant $K$ describes clusters that diffuse on a surface.
